# Why benzotriazolate adsorption energies on copper depend on the reference species

**Question.** A benzotriazolyl group bonded through nitrogen to copper can be assigned an adsorption energy of about −3 eV, −4 eV, −0.5 eV or even a positive value, depending on whether the calculation starts from the free radical, the free anion or the neutral molecule. Why do these numbers differ so much for one bonded group, and how can they give a single prediction for copper in solution?

**Answer.** An adsorption energy is a reaction energy. It depends on the bonded state and also on what was consumed and what was released.

Write A for the benzotriazolyl group, AH for benzotriazole, \(*\) for a bare site on an extended, neutral copper surface, and A\(*\) for the bonded group. Energies are per molecule at 0 K, with zero-point energy included, and a negative value means that energy is released. The vacuum level is the zero for electrons.

Starting from the radical, the reaction A· + \(*\) → A\(*\) forms the surface bond and does nothing else:

\[
E_R=E(\mathrm{A}*)-E(*)-E(\mathrm{A}\cdot).
\]

Starting from the neutral molecule, an N–H bond must first be broken, and the hydrogen must go somewhere. Starting from the anion, an electron must be detached and placed somewhere. Taken singly, these extra steps each cost or release a few electronvolts, comparable with the surface bond itself; they cancel only in part.

**Does the anion give a different adsorbed state?**

One might expect the anion to leave a more negative group on the surface. On a large metal it does not, because the electrons of the group and the metal share one Fermi level. The surplus electron enters a state spread over the whole metal, and the group keeps a share that vanishes as the metal grows.

A small model shows this. The metal is a chain of \(L\) sites with site energy −4.8 eV and hopping 2.5 eV, half filled, so its work function tends to 4.8 eV. One molecular orbital is attached to the end with coupling 2.2 eV. Its level is −7.7 eV, and two electrons in it repel by 4.0 eV. The free orbital therefore has an electron affinity of 7.7 − 4.0 = 3.7 eV. The electron repulsion is treated in self-consistent mean field, and the chain is diagonalized numerically. Electrons on the chain do not repel one another, so the model has no charging energy; in a real metal the surplus charge spreads over the surface, and the cost of charging a finite piece is estimated separately below.

With one electron brought by the molecule (radical) or two (anion), the orbital finally holds 1.184 or 1.239 electrons for \(L=30\), and 1.201 or 1.207 for \(L=240\). The difference falls from 0.055 to 0.006 electron, close to a \(1/L\) law. "Radical" and "anion" thus name the starting species. The bonded group is the same, with a fractional charge in this model.

**The gas-phase cycle**

For the neutral molecule, let hydrogen leave as gas: AH + \(*\) → A\(*\) + ½H₂. By definition,

\[
E_N=E(\mathrm{A}*)+\tfrac12E(\mathrm{H_2})-E(*)-E(\mathrm{AH}).
\]

Add and subtract \(E(\mathrm{A}\cdot)+E(\mathrm{H})\), then group the terms:

\[
\begin{aligned}
E_N={}&[E(\mathrm{A}*)-E(*)-E(\mathrm{A}\cdot)]\\
&+[E(\mathrm{A}\cdot)+E(\mathrm{H})-E(\mathrm{AH})]
+[\tfrac12E(\mathrm{H_2})-E(\mathrm{H})].
\end{aligned}
\]

The second bracket is the N–H bond energy \(D_{NH}\). The third is minus half the H–H bond energy \(D_{HH}\). Hence

\[
E_N=E_R+D_{NH}-\tfrac12D_{HH}.
\]

For the anion, let the electron end at the Fermi level of the metal, where its energy is \(-\Phi\), with \(\Phi\) the work function: A⁻ + \(*\) → A\(*\) + e⁻(metal). Adding and subtracting \(E(\mathrm{A}\cdot)\) gives

\[
\begin{aligned}
E_A&=E(\mathrm{A}*)-\Phi-E(*)-E(\mathrm{A}^-)\\
&=E_R+[E(\mathrm{A}\cdot)-E(\mathrm{A}^-)]-\Phi
=E_R+EA-\Phi ,
\end{aligned}
\]

where \(EA\) is the electron affinity of the radical. If the electron is instead carried off to vacuum, the term \(-\Phi\) is absent and the energy is \(E_R+EA\).

In the chain model the energy counted from the anion can be computed directly, with the surplus electron left in the chain. With \(E_R\) also computed for the chain, it departs from \(E_R+EA-\Phi\) by −0.017 eV at \(L=30\) and −0.005 eV at \(L=240\). Extrapolating \(L=120\) (−0.008 eV) and \(L=240\) with a \(1/L\) law leaves −0.001 eV. These small values belong to even \(L\), where the radical leaves a half-filled level near the Fermi energy and the surplus electron completes it. For odd \(L\) the electron must enter the next level up, and the departure is +0.18 eV at \(L=31\) and +0.027 eV at \(L=241\), again falling about as \(1/L\).

**Numbers for the gas-phase references**

Take rough, round values in the regime of benzotriazole on Cu(111): \(E_R=-2.8\), \(D_{NH}=4.5\), \(D_{HH}=4.5\), \(EA=3.7\) and \(\Phi=4.8\) eV. Then

\[
\begin{aligned}
E_N&=-2.8+4.5-2.25=-0.55\ \text{eV},\\
E_A&=-2.8+3.7-4.8=-3.90\ \text{eV},\\
E_R+EA&=-2.8+3.7=+0.90\ \text{eV}.
\end{aligned}
\]

In molar units \(E_N\) and \(E_A\) are −53 and −376 kJ/mol. The surface bond is the same in all three lines. The positive value does not mean that the group is unbound; it includes the cost of taking an electron to vacuum.

The by-product matters for the neutral reference too. If the hydrogen stays on a second copper site, with an assumed energy of −0.2 eV relative to ½H₂, the result is −0.75 eV.

A finite cluster brings another variant, because it may have to keep the electron. Treat it as a metal sphere of radius \(R\). The field outside a sphere with charge \(e\) stores the energy

\[
\int_R^\infty \frac{\varepsilon_0}{2}
\left(\frac{e}{4\pi\varepsilon_0r^2}\right)^2 4\pi r^2\,dr
=\frac{e^2}{8\pi\varepsilon_0}\int_R^\infty\frac{dr}{r^2}
=\frac{e^2}{8\pi\varepsilon_0R}.
\]

For \(R=0.5\) nm this is 1.44 eV. The electron then gains only about \(\Phi-1.44\) eV, and with \(E_R\) held fixed the anion reference becomes −3.90 + 1.44 = −2.46 eV. This is a classical estimate, without level spacing or changes in bonding. It tends to the extended-metal value as \(1/R\).

**Which errors enter which number?**

Suppose the computed total energy of the radical is too high by 0.3 eV. Then \(E_R\) becomes too negative by 0.3 eV. But \(D_{NH}\) and \(EA\) both rise by 0.3 eV, so \(E_N\) and \(E_A\) do not change. An equal error in the anion's total energy lowers \(E_A\) by 0.3 eV and leaves the other two alone. This cancellation requires that all legs use the same total energies. If a computed \(E_R\) is combined with a measured \(D_{NH}\), the radical's error stays in \(E_N\).

The cycle also limits comparisons between inhibitors. A difference in \(E_R\) between two azoles equals their difference in \(E_N\) minus their difference in \(D_{NH}\). A more negative \(E_R\) can therefore reflect a less stable radical and no greater tendency of the molecule to adsorb.

**Closing the cycle in solution**

In an electrochemical cell the proton and electron have defined chemical potentials. Let \(U\) be the electrode potential against the standard hydrogen electrode (SHE), and let the SHE electron lie \(\Phi_{SHE}\) below vacuum. An electron in the electrode then has energy \(-\Phi_{SHE}-eU\). Equilibrium at the SHE makes a proton at pH 0 plus an electron at \(U=0\) equivalent to ½H₂, so in general

\[
\mu(\mathrm{H^+})+\mu(\mathrm{e^-})
=\tfrac12E(\mathrm{H_2})-kT\ln10\,\mathrm{pH}-eU .
\]

Thermal contributions other than those of concentration are omitted here and estimated below. Let \(G_s\) be a solvation free energy, with dissolved AH and A⁻ at the standard concentration of 1 mol/L. The solvation of the surface is assumed to be the same with and without the bonded group; any difference would add equally to \(G_N\) and \(G_A\) below. For AH(aq) + \(*\) → A\(*\) + H⁺(aq) + e⁻, replacing ½H₂ in \(E_N\) by the proton and electron, and subtracting the solvation of the reactant, gives

\[
G_N=E_N-G_s(\mathrm{AH})-kT\ln10\,\mathrm{pH}-eU .
\]

For A⁻(aq) + \(*\) → A\(*\) + e⁻, the electrode level replaces \(-\Phi\):

\[
G_A=E_R+EA-G_s(\mathrm{A^-})-\Phi_{SHE}-eU .
\]

The two are tied by the acid equilibrium AH ⇌ A⁻ + H⁺. In the gas phase, this dissociation costs \(D_{NH}+I_H-EA\), where \(I_H\) is the ionization energy of hydrogen: break the bond, ionize the atom, attach the electron to A·. Adding solvation gives

\[
D_{NH}+I_H-EA+G_s(\mathrm{A^-})+G_s(\mathrm{H^+})-G_s(\mathrm{AH})
=kT\ln10\,\mathrm{p}K_a .
\]

The SHE condition fixes the proton's solvation. Relative to a free H atom, H⁺(aq) has energy \(I_H+G_s(\mathrm{H^+})\), the SHE electron \(-\Phi_{SHE}\), and ½H₂ \(-\tfrac12D_{HH}\). Therefore \(G_s(\mathrm{H^+})=\Phi_{SHE}-\tfrac12D_{HH}-I_H\). Substitution yields

\[
\begin{aligned}
G_s(\mathrm{A^-})={}&kT\ln10\,\mathrm{p}K_a-D_{NH}+EA\\
&-\Phi_{SHE}+\tfrac12D_{HH}+G_s(\mathrm{AH}).
\end{aligned}
\]

Insert this in \(G_A\). Both \(EA\) and \(\Phi_{SHE}\) cancel:

\[
G_A=E_N-G_s(\mathrm{AH})-kT\ln10\,\mathrm{p}K_a-eU,
\]

\[
G_N-G_A=kT\ln10\,(\mathrm{p}K_a-\mathrm{pH}).
\]

What remains is the free energy of dissociating AH at the given pH. It vanishes once actual concentrations are used. At equilibrium \(c_{A^-}/c_{AH}=10^{\mathrm{pH}-\mathrm{p}K_a}\), with concentrations in mol/L, and so

\[
\begin{aligned}
G_A-kT\ln c_{A^-}
&=G_N-kT\ln10(\mathrm{p}K_a-\mathrm{pH})\\
&\quad-kT\ln c_{AH}-kT\ln10(\mathrm{pH}-\mathrm{p}K_a)\\
&=G_N-kT\ln c_{AH}.
\end{aligned}
\]

For independent sites with coverage \(\theta\), the mixing of filled and empty sites adds \(kT\ln[\theta/(1-\theta)]\) to the chemical potential of A\(*\). This term is zero at half coverage, so \(G_N-kT\ln c_{AH}=0\) there, and

\[
\begin{aligned}
eU_{1/2}&=E_N-G_s(\mathrm{AH})-kT\ln10\,\mathrm{pH}-kT\ln c_{AH},\\
c_{AH}&=\frac{c}{1+10^{\mathrm{pH}-\mathrm{p}K_a}},
\end{aligned}
\]

where \(c\) is the total dissolved concentration. Coverage rises with \(U\), because adsorption releases an electron to the electrode. Well below the \(\mathrm{p}K_a\), \(U_{1/2}\) falls by 59 mV per pH unit at 298 K, as long as AH is the dominant dissolved form; near pH 1 and below benzotriazole is protonated to AH₂⁺, which is left out here and would steepen the slope toward 118 mV. Well above it, \(c_{AH}\) falls tenfold per unit, the two pH terms cancel, and \(U_{1/2}\) becomes constant: the dissolved species is then already the anion.

**Numbers in solution**

Take \(G_s(\mathrm{AH})=-0.6\) eV, \(\Phi_{SHE}=4.4\) eV and \(\mathrm{p}K_a=8.2\), all rough, with pH 7, \(c=1\) mmol/L and 298.15 K. Then \(kT\ln10=0.0592\) eV, and the cycle implies \(G_s(\mathrm{A^-})=-3.06\) eV. At \(U=0\),

\[
\begin{aligned}
G_N&=-0.55+0.60-0.41=-0.36\ \text{eV},\\
G_A&=-2.8+3.7+3.06-4.4=-0.44\ \text{eV}.
\end{aligned}
\]

A gas-phase gap of 3.35 eV has shrunk to 0.07 eV. About 6% of the dissolved inhibitor is anion, so \(-kT\ln c_{AH}=0.18\) eV and

\[
U_{1/2}=-0.550+0.600-0.414+0.179=-0.185\ \text{V vs SHE}.
\]

The agreement depends on a consistent anion solvation energy. The Born formula for a charged sphere in water, with relative permittivity 78, gives −2.84 eV for a radius of 0.25 nm and −2.03 eV for 0.35 nm. Using these in place of −3.06 eV would make \(G_A\) more negative by 0.22 or 1.03 eV than in the closed cycle without thermal terms. The smaller difference is not significant: the thermal part of ½H₂, estimated below as −0.16 eV, would by itself change the implied −3.06 eV to about −2.9 eV.

**How far does this describe real copper?**

The inputs are model values, and the half-coverage potential is not a prediction of corrosion protection. For this potential, the largest omission sized here is thermal. Treating AH as a uniform disc of mass 119 u and radius 0.30 nm, its translation at 1 mol/L and its rotation contribute −0.37 and −0.34 eV in free energy, which are lost on adsorption. Half a hydrogen molecule at 1 bar contributes −0.16 eV, and six assumed soft modes of A\(*\) at 10 meV contribute −0.17 eV. The net change is

\[
0.37+0.34-0.16-0.17=0.38\ \text{eV},
\]

which moves \(U_{1/2}\) from −0.19 to +0.19 V. At pH 7 copper can oxidize to Cu₂O above about +0.06 V, so at the second value the bare metal assumed in the cycle is no longer the stable starting surface. The second value depends on the assumed modes: it is about +0.10 V for 5 meV and +0.27 V for 20 meV. Both routes shift together if the acid equilibrium is kept, so the reconciliation survives although the predicted potential does not.

A dense layer also changes the work function. For an assumed dipole of 0.03 \(e\) nm and two molecules per nm², without mutual depolarization, the shift has magnitude \(e\mu n/\varepsilon_0=1.09\) eV, with \(\mu\) the dipole and \(n\) the areal density. The gas-phase value \(E_A\), with the electron left in the metal, shifts by this amount through \(\Phi\), with a sign set by the dipole's direction. In solution \(\Phi\) is replaced by the measured potential, but the dipole still interacts with the interfacial field: 1 V across 0.3 nm gives 0.10 eV.

Solvation of the bonded group, displaced water, oxide, and copper atoms drawn into a copper–benzotriazolate film are not included. The last two change the final state, so they require new legs in the cycle, and their effect is not estimated here.
